# Dirac Landau levels, spin counting and the polarized electron gas: verification in Python

```python
"""Dirac electron (charge -1) in a uniform magnetic field B along z.
Result under test, in atomic units:
    E = +/- sqrt(c^4 + c^2 pz^2 + 2 n B c^2),  n = N + 1/2 + s,
with one internal state for n = 0 (spin antiparallel to B) and two for n >= 1.
c: speed of light, pz: momentum along B, N: orbital number, s = +/-1/2: spin,
ell = B**-0.5: magnetic length, ky: momentum that fixes the orbit centre.
The levels are found by diagonalizing c alpha.(p+A) + beta c^2 on a Fourier grid.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

c = 1.0 / const.fine_structure
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
ANOMALY = const.physical_constants["electron mag. mom. anomaly"][0]
REST = c**2

# ---------- symbolic check: (sigma.pi)^2 = pi^2 + B sigma_z in many gauges
x, y, z, Bs, t = sp.symbols("x y z B t", real=True)
f = sp.Function("f")(x, y, z)
g = sp.Function("g")(x, y, z)


def pi_x(u):
    return -sp.I * sp.diff(u, x) - (1 - t) * Bs * y * u


def pi_y(u):
    return -sp.I * sp.diff(u, y) + t * Bs * x * u


def p_z(u):
    return -sp.I * sp.diff(u, z)


def sigma_dot_pi(up, down):
    return (p_z(up) + pi_x(down) - sp.I * pi_y(down),
            pi_x(up) + sp.I * pi_y(up) - p_z(down))


def pi_squared(u):
    return pi_x(pi_x(u)) + pi_y(pi_y(u)) + p_z(p_z(u))


twice = sigma_dot_pi(*sigma_dot_pi(f, g))
assert sp.expand(twice[0] - pi_squared(f) - Bs * f) == 0
assert sp.expand(twice[1] - pi_squared(g) + Bs * g) == 0
assert sp.expand(pi_x(pi_y(f)) - pi_y(pi_x(f)) + sp.I * Bs * f) == 0

# ---------- Dirac operator on a Fourier grid (lengths in units of ell)
NGRID = 65
step = np.sqrt(2 * np.pi / NGRID)
grid = (np.arange(NGRID) - NGRID // 2) * step
fourier = np.exp(1j * np.outer(grid, grid)) / np.sqrt(NGRID)
momentum = (fourier * grid) @ fourier.conj().T
one = np.eye(NGRID)
s0 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])
SIGMA_Z = np.kron(np.kron(s0, sz), one)


def spin_dot_pi(ell, pz, ky, block):
    """block = identity gives Sigma.pi, block = sx gives alpha.pi."""
    piy = np.diag(ky + grid / ell)
    return (np.kron(np.kron(block, sx), momentum / ell)
            + np.kron(np.kron(block, sy), piy)
            + np.kron(np.kron(block, sz), pz * one))


def levels(ell, pz=0.0, ky=0.0, anomaly=0.0, branch=1, wanted=5):
    """Lowest |E| levels of one sign: list of (energy, state vectors).

    A finite square matrix gives the zero mode a false partner at the edge
    of the grid's phase space.  States are kept if their phase-space radius
    squared, p^2 + (x - centre)^2 in units of ell, is small.
    """
    ham = c * spin_dot_pi(ell, pz, ky, sx)
    ham = ham + REST * np.kron(np.kron(sz, s0), one)
    ham = ham + 0.5 * anomaly / ell**2 * np.kron(np.kron(sz, sz), one)
    energy, vec = np.linalg.eigh(ham)
    pick = np.where(branch * energy > 0)[0]
    pick = pick[np.argsort(np.abs(energy[pick]))]
    energy, vec = energy[pick], vec[:, pick]
    cuts = np.where(np.diff(np.abs(energy)) > 1e-6 * REST)[0] + 1
    radius = np.kron(np.eye(4), momentum @ momentum
                     + np.diag((grid + ky * ell)**2))
    found = []
    for group in np.split(np.arange(len(energy)), cuts):
        v = vec[:, group]
        r2, mix = np.linalg.eigh(v.conj().T @ radius @ v)
        keep = r2 < 40.0
        if keep.any():
            found.append((energy[group].mean(), v @ mix[:, keep]))
        if len(found) == wanted:
            break
    return found


def formula(n, ell, pz=0.0):
    return np.sqrt(REST**2 + REST * pz**2 + 2 * n * REST / ell**2)


def projected(operator, states):
    return np.linalg.eigvalsh(states.conj().T @ operator @ states)


lengths = [0.01, 0.02, 0.1]                    # angstrom
results = {}
for length in lengths:
    ell = length / BOHR
    results[length] = levels(ell)
    for n, (energy, states) in enumerate(results[length]):
        assert states.shape[1] == (1 if n == 0 else 2)
        assert abs(energy - formula(n, ell)) < 1e-11 * REST * 10

# moving electron, displaced orbit centre, both signs of the energy
ell1 = lengths[0] / BOHR
pz1 = 0.5 * c
moving = levels(ell1, pz1, ky=0.5 / ell1)
negative = levels(ell1, pz1, ky=0.5 / ell1, branch=-1)
helicity = spin_dot_pi(ell1, pz1, 0.5 / ell1, s0)
for n in range(5):
    for sign, found in ((1, moving), (-1, negative)):
        energy, states = found[n]
        assert states.shape[1] == (1 if n == 0 else 2)
        assert abs(energy - sign * formula(n, ell1, pz1)) < 1e-10 * REST
        root = np.sqrt(pz1**2 + 2 * n / ell1**2)
        expected = [-pz1] if n == 0 else [-root, root]
        assert np.allclose(projected(helicity, states), expected, atol=1e-6)
    # the lowest level is a pure spin-down state also when pz is not zero
assert abs(projected(SIGMA_Z, moving[0][1])[0] + 1) < 1e-8
assert abs(projected(SIGMA_Z, negative[0][1])[0] + 1) < 1e-8

# spin expectation values at pz = 0
spin0 = projected(SIGMA_Z, results[0.01][0][1])
spin1 = projected(SIGMA_Z, results[0.01][1][1])
ratio = REST / formula(1, ell1)
assert np.allclose(spin0, [-1], atol=1e-8)
assert np.allclose(spin1, [-ratio, ratio], atol=1e-8)

# weak-field expansion against the diagonalization at ell = 0.1 angstrom
b_weak = (BOHR / 0.1)**2
for n in range(1, 5):
    kinetic = results[0.1][n][0] - REST
    series = n * b_weak - (n * b_weak)**2 / (2 * REST)
    next_term = (n * b_weak)**3 / (2 * REST**2)
    assert abs(kinetic - series - next_term) < 0.05 * next_term

# a constant anomalous moment makes the lowest level depend on the field
shifted = levels(ell1, anomaly=ANOMALY, wanted=1)[0]
shift = shifted[0] - REST
assert shifted[1].shape[1] == 1
assert abs(shift + 0.5 * ANOMALY / ell1**2) < 1e-6

# ---------- orbital degeneracy: lattice torus pierced by a few flux quanta
SIDE, FLUX = 24, 4
phi = 2 * np.pi * FLUX / SIDE**2               # B times the cell area
hop = np.zeros((SIDE**2, SIDE**2), complex)
for i in range(SIDE):
    for j in range(SIDE):
        here = i * SIDE + j
        right = ((i + 1) % SIDE) * SIDE + j
        above = i * SIDE + (j + 1) % SIDE
        wrap = np.exp(-1j * phi * SIDE * j) if i == SIDE - 1 else 1.0
        hop[here, right] += wrap
        hop[here, above] += np.exp(1j * phi * i)
orbital = np.linalg.eigvalsh(2 * np.eye(SIDE**2) - (hop + hop.conj().T) / 2)
with_spin = np.concatenate([orbital - phi / 2, orbital + phi / 2]) / phi
torus_counts = [int(np.sum(np.abs(with_spin - n) < 0.5)) for n in range(3)]
assert torus_counts == [FLUX, 2 * FLUX, 2 * FLUX]


# ---------- electron gas: density from level counting
def gas_density(p_fermi, field, lowest_weight=1):
    n = np.arange(int(p_fermi**2 / (2 * field)) + 1)
    weight = np.where(n == 0, lowest_weight, 2)
    pz_max = np.sqrt(np.maximum(p_fermi**2 - 2 * n * field, 0))
    return field / (2 * np.pi**2) * np.sum(weight * pz_max)


free = 1 / (3 * np.pi**2)                      # zero field, p_fermi = 1
field_small = 1 / (2 * 1000.5)
error_single = abs(gas_density(1.0, field_small) / free - 1)
error_double = abs(gas_density(1.0, field_small, 2) / free - 1)
assert error_single < 5e-5 and error_double > 5e-4
critical = gas_density(np.sqrt(2) / ell1, 1 / ell1**2) / BOHR**3

# ---------- printed numbers
print(f"rest energy c^2 = {REST * HARTREE:.2f} eV")
for length in lengths:
    b = (BOHR / length)**2
    print(f"ell = {length} angstrom: B (cyclotron energy) = "
          f"{b * HARTREE:.2f} eV, B/c^2 = {b / REST:.6f}")
    print(f"  orbital states per area B/2pi = "
          f"{1 / (2 * np.pi * length**2):.3f} angstrom^-2")
    off = abs(results[length][0][0] - REST) * HARTREE
    print(f"  n=0, pz=0: |E - c^2| from diagonalization = {off:.6f} eV")
print("Levels at ell = 0.01 angstrom, pz = 0 (grid; formula; states):")
for n, (energy, states) in enumerate(results[0.01][:4]):
    print(f"  n={n}: {energy * HARTREE:.2f} eV; "
          f"{formula(n, ell1) * HARTREE:.2f} eV; {states.shape[1]}")
print("Levels at ell = 0.02 angstrom, pz = 0 (grid; states):")
for n, (energy, states) in enumerate(results[0.02][:3]):
    print(f"  n={n}: {energy * HARTREE:.2f} eV; {states.shape[1]}")
print(f"Levels at ell = 0.01 angstrom, c*pz = {c * pz1 * HARTREE:.2f} eV:")
for n, (energy, states) in enumerate(moving[:3]):
    print(f"  n={n}: {energy * HARTREE:.2f} eV; states {states.shape[1]}")
print(f"<Sigma_z>, ell=0.01 angstrom, pz=0, n=0: {spin0[0]:.4f}")
print(f"<Sigma_z>, same field, n=1 pair: {spin1[0]:.4f}, {spin1[1]:.4f}")
print(f"torus with {FLUX} flux quanta, states at n=0,1,2: {torus_counts}")
print(f"gas test: p_F^2/(2B) = {1 / (2 * field_small):.1f}")
print(f"  relative density error, g0=1: {error_single:.1e}")
print(f"  relative density error, g0=2: {error_double:.1e}")
print(f"largest density with only n=0 filled, ell=0.01 angstrom: "
      f"{critical:.1f} angstrom^-3")
print(f"  Fermi energy there (with c^2) = {formula(1, ell1)*HARTREE:.2f} eV")
b100 = (BOHR / 100.0)**2
gap100 = 2 * b100 * REST / (formula(1, 100.0 / BOHR) + REST)
print(f"ell = 100 angstrom: E(n=1) - E(n=0) = {gap100 * HARTREE:.4e} eV")
print(f"electron moment anomaly a_e = {ANOMALY:.6f}")
print(f"  n=0 shift -a_e*B/2 at ell=100 angstrom = "
      f"{-0.5 * ANOMALY * b100 * HARTREE:.3e} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
rest energy c^2 = 510998.95 eV
ell = 0.01 angstrom: B (cyclotron energy) = 76199.64 eV, B/c^2 = 0.149119
  orbital states per area B/2pi = 1591.549 angstrom^-2
  n=0, pz=0: |E - c^2| from diagonalization = 0.000000 eV
ell = 0.02 angstrom: B (cyclotron energy) = 19049.91 eV, B/c^2 = 0.037280
  orbital states per area B/2pi = 397.887 angstrom^-2
  n=0, pz=0: |E - c^2| from diagonalization = 0.000000 eV
ell = 0.1 angstrom: B (cyclotron energy) = 762.00 eV, B/c^2 = 0.001491
  orbital states per area B/2pi = 15.915 angstrom^-2
  n=0, pz=0: |E - c^2| from diagonalization = 0.000000 eV
Levels at ell = 0.01 angstrom, pz = 0 (grid; formula; states):
  n=0: 510998.95 eV; 510998.95 eV; 1
  n=1: 582233.46 eV; 582233.46 eV; 2
  n=2: 645656.00 eV; 645656.00 eV; 2
  n=3: 703382.93 eV; 703382.93 eV; 2
Levels at ell = 0.02 angstrom, pz = 0 (grid; states):
  n=0: 510998.95 eV; 1
  n=1: 529706.42 eV; 2
  n=2: 547775.38 eV; 2
Levels at ell = 0.01 angstrom, c*pz = 255499.48 eV:
  n=0: 571314.20 eV; states 1
  n=1: 635826.85 eV; states 2
  n=2: 694371.41 eV; states 2
<Sigma_z>, ell=0.01 angstrom, pz=0, n=0: -1.0000
<Sigma_z>, same field, n=1 pair: -0.8777, 0.8777
torus with 4 flux quanta, states at n=0,1,2: [4, 8, 8]
gas test: p_F^2/(2B) = 1000.5
  relative density error, g0=1: 2.9e-06
  relative density error, g0=2: 7.5e-04
largest density with only n=0 filled, ell=0.01 angstrom: 71644.9 angstrom^-3
  Fermi energy there (with c^2) = 582233.46 eV
ell = 100 angstrom: E(n=1) - E(n=0) = 7.6200e-04 eV
electron moment anomaly a_e = 0.001160
  n=0 shift -a_e*B/2 at ell=100 angstrom = -4.418e-07 eV
ALL CHECKS PASSED
```
